# Current spreading beside an opaque top contact

## Geometry and premises

A vertical thin-film diode has a metal-backed p-side at the bottom and an n-type window layer of thickness $t$ and resistivity $\rho$ on top. A long, opaque metal stripe contacts the top of the window layer. The coordinate $x$ runs along the layer, perpendicular to the stripe, with $x=0$ at one stripe edge and $x>0$ in the uncovered region. Nothing varies along the stripe.

Potentials are defined by the majority-carrier quasi-Fermi levels, $\varphi=-E_F/q$, where $q>0$ is the elementary charge. The forward junction voltage is $V=\varphi_p-\varphi_n$. The junction current density $J$ is positive when conventional current flows from the p-side into the n-layer.

The derivation uses these premises:

1. The p-side is an equipotential, so $\varphi_p$ does not depend on $x$.
2. The window layer is uniform and ohmic, and $\varphi_n$ does not vary over its depth.
3. The stripe is an equipotential with no contact resistance. The junction beneath it therefore has one voltage $V_0$ and one current density $J_0$. Continuity of $\varphi_n$ gives $V(0)=V_0$ and $J(0)=J_0$.
4. The junction obeys, throughout the region considered,
$$J=J_s\,e^{V/V_T},\qquad V_T=\frac{n_{\mathrm{id}}k_BT}{q},$$
with constant saturation density $J_s$, ideality factor $n_{\mathrm{id}}$ and temperature $T$.
5. No current leaves through the uncovered top surface. The layer extends to $x\to\infty$, where the lateral current vanishes.

## Two balance equations

Let $K(x)$ be the lateral current per unit stripe length, counted positive when it flows towards the stripe, that is, in the direction of $-x$. Ohm's law gives a current density $-\rho^{-1}\,d\varphi_n/dx$ along $+x$. Reversing the direction and multiplying by the thickness gives
$$K=\frac{t}{\rho}\frac{d\varphi_n}{dx}=-\frac{t}{\rho}\frac{dV}{dx}, \tag{1}$$
because $\varphi_n=\varphi_p-V$ and $\varphi_p$ is constant.

Consider the slice of layer between $x$ and $x+dx$. The current $K(x+dx)$ enters from the far side, $J\,dx$ enters through the junction, and $K(x)$ leaves towards the stripe. Charge conservation in the steady state requires $K(x)=K(x+dx)+J\,dx$, or
$$\frac{dK}{dx}=-J. \tag{2}$$

Inserting (1) into (2) gives the equation for the voltage,
$$\frac{d^2V}{dx^2}=\frac{\rho}{t}\,J_s\,e^{V/V_T}. \tag{3}$$

## First integration

Differentiating the junction law and using (1) gives
$$\frac{dJ}{dx}=\frac{J}{V_T}\frac{dV}{dx}=-\frac{\rho}{tV_T}\,JK. \tag{4}$$

Equation (2) allows $-J$ to be replaced by $dK/dx$:
$$\frac{dJ}{dx}=\frac{\rho}{tV_T}\,K\frac{dK}{dx}
=\frac{d}{dx}\left(\frac{\rho K^2}{2tV_T}\right).$$

Hence
$$J=\frac{\rho K^2}{2tV_T}+C \tag{5}$$
with a constant $C$.

The condition at infinity fixes $C$. Integrating (2) from $x$ to infinity, with $K\to0$ there, gives
$$K(x)=\int_x^\infty J(x')\,dx'. \tag{6}$$

The junction law makes $J$ positive, so $K$ is positive. Equation (4) then shows that $J$ decreases with $x$. A positive, decreasing function with a finite integral tends to zero, so $J\to0$ as $x\to\infty$. Both $J$ and $K$ vanish in (5) in this limit, which gives $C=0$ and
$$K=\sqrt{\frac{2tV_TJ}{\rho}}. \tag{7}$$

The positive root applies because $K>0$.

## Second integration

Since $K$ is nonzero at every finite $x$, (2) and (5) with $C=0$ give
$$\frac{d}{dx}\left(\frac1K\right)=-\frac{1}{K^2}\frac{dK}{dx}=\frac{J}{K^2}=\frac{\rho}{2tV_T}.$$

The right-hand side is constant. Integration from the stripe edge, with $K_0=K(0)$, gives
$$\frac1K=\frac1{K_0}+\frac{\rho x}{2tV_T},
\qquad
K=\frac{K_0}{1+\rho K_0x/(2tV_T)}. \tag{8}$$

Define the spreading length
$$L_s=\sqrt{\frac{tV_T}{\rho J_0}}=\sqrt{\frac{t\,n_{\mathrm{id}}k_BT}{q\rho J_0}}. \tag{9}$$

This definition is equivalent to $tV_T/\rho=J_0L_s^2$. Equation (7) at $x=0$ then becomes
$$K_0=\sqrt{2J_0^2L_s^2}=\sqrt2\,J_0L_s, \tag{10}$$
and the coefficient of $x$ in the denominator of (8) is
$$\frac{\rho K_0}{2tV_T}=\frac{\sqrt2\,J_0L_s}{2J_0L_s^2}=\frac1{\sqrt2\,L_s}.$$

By (5) with $C=0$, $J$ is proportional to $K^2$, so $J/J_0=(K/K_0)^2$. Therefore
$$\boxed{J(x)=\frac{J_0}{\left(1+x/(\sqrt2L_s)\right)^2}
=\frac{2J_0}{\left(x/L_s+\sqrt2\right)^2}},\qquad x\ge0. \tag{11}$$

The second form follows on multiplying numerator and denominator by 2.

Substitution confirms the result. The junction law turns (11) into
$$V(x)=V_0-2V_T\ln\left(1+\frac{x}{\sqrt2L_s}\right),$$
whose second derivative is
$$\frac{d^2V}{dx^2}=\frac{V_T}{L_s^2}\frac{1}{\left(1+x/(\sqrt2L_s)\right)^2}
=\frac{V_T}{L_s^2}\frac{J}{J_0}=\frac{\rho}{t}J,$$
as (3) requires.

## Consequences

**Meaning of the length.** At $x=L_s$ the density is $2/(1+\sqrt2)^2$ of its edge value, a fraction of 0.343. It falls to half the edge value where $x/L_s+\sqrt2=2$, at
$$x_{1/2}=(2-\sqrt2)L_s.$$

**Current collected within a distance.** Equation (8) gives the share of the one-sided current $K_0$ that crosses the junction between the edge and $x$:
$$1-\frac{K(x)}{K_0}=\frac{x}{x+\sqrt2L_s}. \tag{12}$$

Half of this current is thus collected within $\sqrt2L_s$.

**Dependence on drive.** At fixed $t$, $\rho$, $n_{\mathrm{id}}$ and $T$, equations (9) and (10) give
$$L_s\propto J_0^{-1/2},\qquad K_0\propto J_0^{1/2}.$$

Let the stripe have width $w$ and an uncovered region of the same kind on each side. The current per unit length is $J_0w$ beneath the stripe and $2K_0$ outside it. The share crossing the uncovered junction is
$$f=\frac{2K_0}{J_0w+2K_0}=\frac{2\sqrt2L_s}{w+2\sqrt2L_s}. \tag{13}$$

This share decreases as $J_0$ rises, because $L_s$ decreases.

**Ceiling at a fixed point.** Using $J_0L_s^2=tV_T/\rho$, (11) can be written as
$$J(x)=\frac{2tV_T}{\rho\,(x+\sqrt2L_s)^2}<\frac{2tV_T}{\rho x^2},\qquad x>0. \tag{14}$$

Raising $J_0$ shortens $L_s$ and so increases $J(x)$, but the density at a given $x$ cannot pass the bound on the right, which does not contain $J_0$.

**Depth-independent potential.** A current of density $J_0$ crossing the layer vertically produces an ohmic drop $\rho J_0t$, which premise 2 sets to zero. By (9),
$$\frac{\rho J_0t}{V_T}=\left(\frac{t}{L_s}\right)^2. \tag{15}$$

The neglected drop, measured in units of $V_T$, is therefore fixed by the ratio of thickness to spreading length.

## Numerical illustration

Consider a model n-GaN window layer with $t=$ 3 µm at $T=$ 300 K. Its electron density is assumed to be 5 × 10¹⁸ cm⁻³, its electron mobility 200 cm²/(V s), and the junction ideality factor 2. With $\rho=1/(qn\mu)$, where $n$ is the electron density and $\mu$ the mobility, the resistivity is 0.00624 Ω cm. The voltage scale is $V_T=$ 51.7 mV.

The stripe width is chosen as $w=$ 20 µm. Two edge densities are compared, the second four times the first. The table follows from (9), (10), (11) and (13), with the local density evaluated at $x=$ 100 µm.

| Quantity | First drive | Second drive |
|---|---|---|
| $J_0$ (A/cm²) | 100 | 400 |
| $L_s$ (µm) | 49.9 | 24.9 |
| $x_{1/2}$ (µm) | 29.2 | 14.6 |
| $K_0$, each side (A/cm) | 0.705 | 1.41 |
| $J$ at the chosen $x$ (A/cm²) | 17.1 | 27.2 |
| Share $f$ outside the stripe | 0.876 | 0.779 |

The fourfold increase in edge density halves the spreading length and doubles the current supplied to each side. At the chosen point the density rises by a factor of 1.59, and (14) caps it at 49.7 A/cm² for every value of $J_0$. The ratio (15) is 0.00362 at the first drive and 0.0145 at the second. For this model layer, the higher drive thus places a smaller share of the current outside the opaque stripe: 0.779 instead of 0.876.